# Evaluating the three-loop electron anomaly coefficient despite large cancellations: a numerical check

```python
"""
Result under test: the Laporta-Remiddi closed form of the three-loop
coefficient A3 in a_e = sum_n A_n (alpha/pi)^n (photons and electrons only)
evaluates to 1.181241456..., despite strong cancellation among its terms.
Symbols: a4 = Li4(1/2), L = ln 2, z3 = zeta(3), z5 = zeta(5).
The closed form is an input; its numerical evaluation is what is tested.
All printed quantities are dimensionless.
"""
import math
from fractions import Fraction as Fr
import mpmath as mp
from scipy.constants import fine_structure

mp.mp.dps = 35

# label, rational coefficient, powers of (pi, L, a4, z3, z5)
TERMS = [
    ("pi^2 zeta(3)", Fr(83, 72), (2, 0, 0, 1, 0)),
    ("zeta(5)", Fr(-215, 24), (0, 0, 0, 0, 1)),
    ("Li4(1/2)", Fr(100, 3), (0, 0, 1, 0, 0)),
    ("ln^4 2", Fr(25, 18), (0, 4, 0, 0, 0)),
    ("pi^2 ln^2 2", Fr(-25, 18), (2, 2, 0, 0, 0)),
    ("pi^4", Fr(-239, 2160), (4, 0, 0, 0, 0)),
    ("zeta(3)", Fr(139, 18), (0, 0, 0, 1, 0)),
    ("pi^2 ln 2", Fr(-298, 9), (2, 1, 0, 0, 0)),
    ("pi^2", Fr(17101, 810), (2, 0, 0, 0, 0)),
    ("rational", Fr(28259, 5184), (0, 0, 0, 0, 0)),
]


def term_values(constants):
    """Values of the ten terms, in the arithmetic of the constants."""
    values = []
    for _, coefficient, powers in TERMS:
        value = constants[0] ** 0 * coefficient.numerator
        value = value / coefficient.denominator
        for constant, power in zip(constants, powers):
            value = value * constant ** power
        values.append(value)
    return values


def li4_half_series(n_terms):
    return math.fsum(1.0 / (2.0 ** n * n ** 4)
                     for n in range(1, n_terms + 1))


def zeta_euler_maclaurin(s, start=20):
    """Direct sum below start, then the Euler-Maclaurin tail."""
    x = float(start)
    rising3 = s * (s + 1) * (s + 2)
    rising5 = rising3 * (s + 3) * (s + 4)
    pieces = [float(n) ** (-s) for n in range(1, start)]
    pieces += [x ** (1 - s) / (s - 1), x ** (-s) / 2,
               s * x ** (-s - 1) / 12,
               -rising3 * x ** (-s - 3) / 720,
               rising5 * x ** (-s - 5) / 30240]
    return math.fsum(pieces)


def round_significant(value, digits):
    return float(f"{value:.{digits - 1}e}")


# Independent constants from integral representations
panels = [0, 1, 2, 5, 10, 20, 40, 80, 120]
a4_integral = mp.quad(lambda t: t**3 / (2 * mp.exp(t) - 1), panels) / 6
z3_integral = mp.quad(lambda t: t**2 / mp.expm1(t), panels) / 2
z5_integral = mp.quad(lambda t: t**4 / mp.expm1(t), panels) / 24

# Constants from the elementary series in double precision
a4 = li4_half_series(40)
z3 = zeta_euler_maclaurin(3)
z5 = zeta_euler_maclaurin(5)
assert abs(a4 - a4_integral) < 1e-14
assert abs(z3 - z3_integral) < 1e-13
assert abs(z5 - z5_integral) < 1e-13

print(f"Li4(1/2), series      = {a4:.14f}")
print(f"Li4(1/2), integral    = {mp.nstr(a4_integral, 20)}")
print(f"zeta(3), series       = {z3:.13f}")
print(f"zeta(5), series       = {z5:.13f}")
print(f"ln 2                  = {math.log(2):.14f}")
print(f"pi                    = {math.pi:.14f}")

# Two-sided remainder bound for the Li4(1/2) series
print("N, partial sum, true remainder, upper bound, error in A3:")
for n_terms in (5, 10, 20, 30):
    partial = mp.fsum(mp.mpf(1) / (mp.mpf(2)**n * n**4)
                      for n in range(1, n_terms + 1))
    remainder = a4_integral - partial
    upper = mp.mpf(2) ** (-n_terms) / (n_terms + 1) ** 4
    assert upper / 2 < remainder < upper
    print(f"  {n_terms:2d}  {float(partial):.14f}  {float(remainder):.3e}"
          f"  {float(upper):.3e}  {float(100 * remainder / 3):.3e}")
needed = 1
while 100 / 3 * 2.0 ** (-needed) / (needed + 1) ** 4 >= 1e-12:
    needed += 1
assert 100 * abs(li4_half_series(needed) - a4_integral) / 3 < 1e-12
print(f"terms that guarantee an A3 error below 1e-12: {needed}")

# The coefficient and its cancellation
constants = (math.pi, math.log(2), a4, z3, z5)
values = term_values(constants)
A3 = math.fsum(values)
A3_reference = mp.fsum(term_values(
    (+mp.pi, mp.log(2), a4_integral, z3_integral, z5_integral)))
assert abs(A3 - A3_reference) < 2e-12
assert math.floor(A3 * 1e9) == 1181241456

print("term, coefficient, value, |value|/A3, running sum:")
running = 0.0
for (label, coefficient, _), value in zip(TERMS, values):
    running += value
    print(f"  {label:13s} {str(coefficient):>11s} {value:17.11f}"
          f" {abs(value) / A3:8.3f} {running:17.11f}")
print(f"A3, double precision  = {A3:.12f}")
print(f"A3, high precision    = {mp.nstr(A3_reference, 18)}")

largest_ratio = max(abs(v) for v in values) / A3
assert 100 < largest_ratio < 200
pair = values[7] + values[8]
others = math.fsum(values[:7] + values[9:])
assert pair < 0 < others and abs(pair) < 0.1 * abs(values[8])
absolute_sum = math.fsum(abs(v) for v in values)
print(f"largest |term| / A3   = {largest_ratio:.2f}")
print(f"pi^2 ln 2 + pi^2 pair = {pair:.10f}")
print(f"other eight terms     = {others:.10f}")
print(f"sum of |terms|        = {absolute_sum:.6f}")
print(f"amplification K       = {absolute_sum / A3:.2f}")
print(f"digits lost, log10 K  = {math.log10(absolute_sum / A3):.2f}")

# Each term rounded to a fixed number of significant digits
print("significant digits per term, resulting sum, error, bound:")
for digits in (3, 4, 6, 8, 11):
    rounded_sum = math.fsum(round_significant(v, digits) for v in values)
    bound = 0.5 * 10.0 ** (1 - digits) * absolute_sum
    assert abs(rounded_sum - A3) <= bound
    print(f"  {digits:2d}  {rounded_sum:.10f}  {rounded_sum - A3:+.3e}"
          f"  {bound:.3e}")

# A rounded constant used consistently in all terms
print("replaced constant, relative change, predicted and actual shift:")
sensitivities = []
for index, name, replacement in ((1, "ln 2", 0.6931), (0, "pi", 3.1416)):
    relative = replacement / constants[index] - 1
    sensitivity = math.fsum(t[2][index] * v for t, v in zip(TERMS, values))
    changed = list(constants)
    changed[index] = replacement
    actual = math.fsum(term_values(changed)) - A3
    assert abs(actual - sensitivity * relative) < 1e-4 * abs(actual)
    sensitivities.append(abs(sensitivity))
    print(f"  {name} -> {replacement}: {relative:+.4e}"
          f"  {sensitivity * relative:+.6e}  {actual:+.6e}")
    print(f"  {name}: shift per unit relative change = {sensitivity:.3f}")
assert sensitivities[0] > sensitivities[1]

# Effect of a one-unit misprint in any single numerator
misprint_shifts = [abs(v) / abs(t[1].numerator)
                   for t, v in zip(TERMS, values)]
assert min(misprint_shifts) > 1e-5
print(f"smallest one-unit numerator shift = {min(misprint_shifts):.4e}")

expansion = fine_structure / math.pi
print(f"alpha/pi              = {expansion:.10e}")
print(f"A3 (alpha/pi)^3       = {A3 * expansion ** 3:.8e}")
print("checks complete")
```

Running it gives:

```
Li4(1/2), series      = 0.51747906167390
Li4(1/2), integral    = 0.51747906167389938633
zeta(3), series       = 1.2020569031596
zeta(5), series       = 1.0369277551434
ln 2                  = 0.69314718055995
pi                    = 3.14159265358979
N, partial sum, true remainder, upper bound, error in A3:
   5  0.51746235050154  1.671e-05  2.411e-05  5.570e-04
  10  0.51747900969892  5.197e-08  6.670e-08  1.732e-06
  20  0.51747906166969  4.209e-12  4.904e-12  1.403e-10
  30  0.51747906167390  9.031e-16  1.008e-15  3.010e-14
terms that guarantee an A3 error below 1e-12: 26
term, coefficient, value, |value|/A3, running sum:
  pi^2 zeta(3)        83/72    13.67635508956   11.578    13.67635508956
  zeta(5)           -215/24    -9.28914447316    7.864     4.38721061640
  Li4(1/2)            100/3    17.24930205580   14.603    21.63651267219
  ln^4 2              25/18     0.32060430359    0.271    21.95711697578
  pi^2 ln^2 2        -25/18    -6.58594608428    5.575    15.37117089150
  pi^4            -239/2160   -10.77813553571    9.124     4.59303535579
  zeta(3)            139/18     9.28255052995    7.858    13.87558588575
  pi^2 ln 2          -298/9  -226.51604024771  191.761  -212.64045436197
  pi^2            17101/810   208.37049983090  176.400    -4.26995453107
  rational       28259/5184     5.45119598765    4.615     1.18124145659
A3, double precision  = 1.181241456587
A3, high precision    = 1.18124145658720001
largest |term| / A3   = 191.76
pi^2 ln 2 + pi^2 pair = -18.1455404168
other eight terms     = 19.3267818734
sum of |terms|        = 507.519774
amplification K       = 429.65
digits lost, log10 K  = 2.63
significant digits per term, resulting sum, error, bound:
   3  0.2710000000  -9.102e-01  2.538e+00
   4  1.2296000000  +4.836e-02  2.538e-01
   6  1.1808640000  -3.775e-04  2.538e-03
   8  1.1812412000  -2.566e-07  2.538e-05
  11  1.1812414538  -2.797e-09  2.538e-08
replaced constant, relative change, predicted and actual shift:
  ln 2 -> 0.6931: -6.8067e-05  +1.622759e-02  +1.622756e-02
  ln 2: shift per unit relative change = -238.406
  pi -> 3.1416: +2.3384e-06  -1.525193e-04  -1.525197e-04
  pi: shift per unit relative change = -65.223
smallest one-unit numerator shift = 1.9290e-04
alpha/pi              = 2.3228194642e-03
A3 (alpha/pi)^3       = 1.48042036e-08
checks complete
```
